# Uphill dopant flow driven by a self-interstitial gradient: a numerical check

```python
"""
Result under test: dopants that move only as dopant-interstitial pairs in
local equilibrium carry the flux
    J = -D * C * (p/ni) * S * d/dx ln(C * p * S)
and therefore climb their own gradient when the logarithmic gradient of S
opposes that of C and exceeds h times it, h = 1 + C/sqrt(C^2 + 4 ni^2).
C: substitutional acceptor concentration; p: holes; ni: intrinsic density;
S: interstitial supersaturation; D: dopant diffusivity at S = 1, p = ni.
Internal units: nm, s, and concentrations in units of ni.
Parameters are rough values in the regime of boron in silicon near 1273 K.
"""
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import splu, spsolve
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize_scalar
from scipy import constants as const

# ---------- inputs ----------
temperature = 1273.0          # K
ni_cm3 = 1e19                 # cm^-3
D_cm2 = 1e-14                 # cm^2/s
surface_conc_cm3 = 1e19       # cm^-3
decay = 50.0                  # nm
depth = 100.0                 # nm, position of the interstitial source
S_source = 100.0
probe = 10.0                  # nm
duration = 1.0                # s
migration = 3.0               # nm, pair migration length
D_pair_cm2 = 1e-6             # cm^2/s
D_int_cm2 = 1e-6              # cm^2/s, free interstitial
P_cm = 5e6                    # cm^-1 s^-1, D_I times C_I at equilibrium
vacancy_share = 0.02
cluster_binding = 2.0         # eV
site_density = 5e22           # cm^-3
hole_mass = 1.1               # electron masses
permittivity = 12.0           # relative

D = D_cm2 * 1e14              # nm^2/s
P = P_cm * 1e14 / ni_cm3      # nm^2/s in units of ni
C0 = surface_conc_cm3 / ni_cm3
flux_unit = ni_cm3 * 1e-7     # (ni nm/s) -> cm^-2 s^-1


def conc(x):
    return C0 * np.exp(-x / decay)


def supersat(x):
    return 1 + (S_source - 1) * x / depth


def holes(c):
    return c / 2 + np.sqrt(c**2 / 4 + 1)


def field_factor(c):
    return 1 + c / np.sqrt(c**2 + 4)


def pair_measure(x):
    return conc(x) * holes(conc(x)) * supersat(x)


def flux_formula(x):
    force = (S_source - 1) / depth / supersat(x) - field_factor(conc(x)) / decay
    return -D * pair_measure(x) * force


# ---------- test: biased hopping of pairs with three charges ----------
def potential(x):
    # electrostatic energy of a unit positive charge over kT, from neutrality
    return -np.arcsinh(conc(x) / 2)


hop = 0.01
for position in (10.0, 60.0):
    left, right = position - hop / 2, position + hop / 2
    du = potential(right) - potential(left)
    for charge in (-1, 0, 1):
        def pairs(x):
            return conc(x) * supersat(x) * np.exp(-(charge + 1) * potential(x))
        hopping = D / hop * (pairs(left) * np.exp(-charge * du / 2)
                             - pairs(right) * np.exp(charge * du / 2))
        expected = flux_formula(position) * holes(conc(position))**charge
        assert abs(hopping / expected - 1) < 1e-4


# ---------- test: kinetic model with separate dopants and pairs ----------
cells, width = 400, 0.25
centres = (np.arange(cells) + 0.5) * width


def kinetic_matrix(S, length, ratio=1e-5):
    d_pair = 1.0 / ratio
    release = d_pair / length**2
    diagonal = -2 * np.ones(cells)
    diagonal[[0, -1]] = -1
    side = np.ones(cells - 1)
    lap = sp.diags([side, diagonal, side], [-1, 0, 1]) / width**2
    capture = sp.diags(release * ratio * S)
    eye = sp.identity(cells)
    return sp.bmat([[-capture, release * eye],
                    [capture, d_pair * lap - release * eye]], format="csc")


def kinetic_flux(S, length, plane=20.0, total_time=0.05, steps=50):
    dopant = np.exp(-centres / decay)
    state = np.concatenate([dopant, 1e-5 * S * dopant])
    dt = total_time / steps
    solver = splu((sp.identity(2 * cells)
                   - dt * kinetic_matrix(S, length)).tocsc())
    k = int(round(plane / width))

    def dose(v):
        return width * (v[:k].sum() + v[cells:cells + k].sum())
    start = dose(state)
    for _ in range(steps):
        state = solver.solve(state)
    return -(dose(state) - start) / total_time


S_cells = supersat(centres)
S20 = supersat(20.0)
intrinsic = -np.exp(-20 / decay) * ((S_source - 1) / depth - S20 / decay)
kin_short = kinetic_flux(S_cells, 1.0)
kin_long = kinetic_flux(S_cells, 15.0)
kin_control = kinetic_flux(np.full(cells, S20), 1.0)
control = np.exp(-20 / decay) * S20 / decay
assert kin_short < 0 < kin_control
assert abs(kin_short / intrinsic - 1) < 0.01      # finite length and time
assert abs(kin_control / control - 1) < 0.01
assert abs(kin_long / intrinsic - 1) > 0.2        # local equilibrium fails

# an initially uniform dopant must end proportional to 1/S
late = np.concatenate([np.ones(cells), np.zeros(cells)])
late_solver = splu((sp.identity(2 * cells)
                    - 1e5 * kinetic_matrix(S_cells, 3.0)).tocsc())
for _ in range(3):
    late = late_solver.solve(late)
product = late[:cells] * S_cells
assert np.ptp(product) / product.mean() < 1e-4
separation = late[0] / late[cells - 1]

# ---------- test: criterion for uphill flow in total dopant ----------
for r in (0.05, 0.5, 2.0):
    for slope_ratio in np.linspace(-30.03, 3.01, 150):
        a, e = 0.02, 1e-4
        xs = np.array([-e, e])
        c_sub = np.exp(a * xs)
        c_pair = r * c_sub * np.exp(slope_ratio * a * xs)
        uphill = -np.diff(c_pair)[0] * np.diff(c_sub + c_pair)[0] > 0
        assert uphill == (-(1 + 1 / r) < slope_ratio < -1)

# ---------- turning depth: maximum of pairs against the criterion ----------
turn = brentq(lambda x: (S_source - 1) / depth / supersat(x)
              - field_factor(conc(x)) / decay, 1.0, 99.0)
peak = minimize_scalar(lambda x: -pair_measure(x), bounds=(1, 99),
                       method="bounded", options={"xatol": 1e-7}).x
assert abs(turn - peak) < 1e-3

# ---------- evolving profile with closed ends ----------
n_cells, dx = 200, 0.5
mid = (np.arange(n_cells) + 0.5) * dx
S_mid = supersat(mid)


def rate(_, c):
    m = c * holes(c) * S_mid
    faces = np.concatenate([[0.0], -D * np.diff(m) / dx, [0.0]])
    return -np.diff(faces) / dx


band = sp.diags([np.ones(n_cells - 1), np.ones(n_cells),
                 np.ones(n_cells - 1)], [-1, 0, 1])
run = solve_ivp(rate, (0, duration), conc(mid), method="BDF",
                jac_sparsity=band, rtol=1e-7, atol=1e-10,
                t_eval=[0, 0.01, duration])
assert run.success
inner = int(round(probe / dx))
layer_dose = run.y[:inner].sum(axis=0) * dx
J_probe = flux_formula(probe)
assert abs((layer_dose[1] - layer_dose[0]) / 0.01 / -J_probe - 1) < 0.02
assert abs(run.y[:, -1].sum() / run.y[:, 0].sum() - 1) < 1e-6
gain_frozen = -J_probe * duration
gain_evolving = layer_dose[-1] - layer_dose[0]
assert gain_evolving > 0


# ---------- fuller steady model: finite pair length, S not prescribed ----------
def fuller_model(length, supply):
    n, h = 1000, depth / 1000
    x = np.linspace(0, depth, n + 1)
    G = conc(x) * holes(conc(x))
    inside = np.ones(n + 1)
    inside[[0, -1]] = 0
    lap = sp.diags([np.ones(n), -2 * np.ones(n + 1), np.ones(n)],
                   [-1, 0, 1]).tolil() / h**2
    lap = lap.tolil()
    lap[0, :] = 0
    lap[n, :] = 0
    lap_pair = lap.copy()
    lap_pair[0, 0], lap_pair[0, 1] = -2 / h**2, 2 / h**2
    edge = sp.diags(1 - inside)
    top_left = lap - sp.diags(inside * D * G / supply / length**2) + edge
    top_right = sp.diags(inside * D / supply / length**2)
    react = np.ones(n + 1) / length**2
    low_left = sp.diags(G * react)
    low_right = lap_pair - sp.diags(react)
    matrix = sp.bmat([[top_left, top_right], [low_left, low_right]],
                     format="csc")
    rhs = np.zeros(2 * n + 2)
    rhs[0], rhs[n] = 1.0, S_source
    solution = spsolve(matrix, rhs)
    S, m = solution[:n + 1], solution[n + 1:]
    k = int(round(probe / h))
    return S[k], -D * (m[k + 1] - m[k - 1]) / (2 * h)


def bent_supersat(x, supply):
    def w(y):
        return D * conc(y) * holes(conc(y)) / supply
    start, end = 1 + w(0.0), S_source * (1 + w(depth))
    return (start + (end - start) * x / depth) / (1 + w(x))


# a tenfold weaker supply makes the bending large enough to be tested
S_weak, _ = fuller_model(0.3, P / 10)
assert abs(S_weak / bent_supersat(probe, P / 10) - 1) < 0.02
assert abs(S_weak / supersat(probe) - 1) > 0.10

_, J_migration = fuller_model(migration, 1e9 * P)
_, J_both = fuller_model(migration, P)
step = 1e-3


def slope(f):
    return (f(probe + step) - f(probe - step)) / (2 * step)


J_bent = -D * slope(lambda x: conc(x) * holes(conc(x)) * bent_supersat(x, P))
J_vacancy = -D * slope(lambda x: conc(x) * holes(conc(x)) / supersat(x))

# ---------- other neglected effects ----------
c_probe, S_probe = conc(probe), supersat(probe)
p_probe = holes(c_probe)
kT = const.k * temperature
Nv = 2 * (2 * np.pi * hole_mass * const.m_e * kT / const.h**2)**1.5 * 1e-6
degeneracy = p_probe * ni_cm3 / (np.sqrt(8) * Nv)
carriers = (p_probe + 1 / p_probe) * ni_cm3 * 1e6
debye = np.sqrt(permittivity * const.epsilon_0 * kT
                / (const.e**2 * carriers)) * 1e9
pair_ratio = D_cm2 / D_pair_cm2 * p_probe * S_probe
cluster_share = (2 * pair_ratio * c_probe * ni_cm3 / site_density
                 * np.exp(cluster_binding * const.e / kT))
settling = (depth * 1e-7)**2 / D_int_cm2
supply_dose = P_cm * (S_source - 1) / (depth * 1e-7) * duration

h_probe = field_factor(c_probe)
dopant_force = -h_probe / decay
int_force = (S_source - 1) / depth / S_probe
prefactor = -D * pair_measure(probe) * flux_unit


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


print("INPUTS (rough, regime of boron in silicon)")
show("temperature", temperature, "K")
show("intrinsic carrier density", ni_cm3, "cm^-3")
show("dopant diffusivity at S=1, p=ni", D_cm2, "cm^2/s")
show("surface dopant concentration", surface_conc_cm3, "cm^-3")
show("dopant decay length", decay, "nm")
show("source depth", depth, "nm")
show("S at source (S=1 at surface)", S_source)
show("probe depth", probe, "nm")
show("duration", duration, "s")
show("pair migration length", migration, "nm")
show("pair diffusivity", D_pair_cm2, "cm^2/s")
show("free interstitial diffusivity", D_int_cm2, "cm^2/s")
show("interstitial transport product P", P_cm, "cm^-1 s^-1")
show("vacancy-mediated share", vacancy_share)
show("binding of second dopant to a pair", cluster_binding, "eV")
show("lattice site density", site_density, "cm^-3")
show("hole density-of-states mass", hole_mass, "electron masses")
show("relative permittivity", permittivity)
print("AT THE PROBE DEPTH")
show("dopant concentration", c_probe * ni_cm3, "cm^-3")
show("p/ni", p_probe)
show("S", S_probe)
show("field factor h", h_probe)
show("d ln C/dx", -1 / decay, "nm^-1")
show("dopant and hole force d ln(C p)/dx", dopant_force, "nm^-1")
show("interstitial force d ln S/dx", int_force, "nm^-1")
show("flux from dopant and hole terms", prefactor * dopant_force, "cm^-2 s^-1")
show("flux from interstitial term", prefactor * int_force, "cm^-2 s^-1")
show("net flux (negative: to surface)", J_probe * flux_unit, "cm^-2 s^-1")
show("depth where flow turns", turn, "nm")
show("dose gained above probe, frozen", gain_frozen * flux_unit, "cm^-2")
show("dose gained above probe, evolving", gain_evolving * flux_unit, "cm^-2")
show("initial dose above probe", layer_dose[0] * flux_unit, "cm^-2")
print("KINETIC MODEL, INTRINSIC, 20 nm (flux / surface conc.)")
show("formula", intrinsic, "nm/s")
show("kinetic, migration length 1 nm", kin_short, "nm/s")
show("kinetic, migration length 15 nm", kin_long, "nm/s")
show("kinetic, uniform S control", kin_control, "nm/s")
show("final first-cell/last-cell dopant ratio", separation)
print("NEGLECTED EFFECTS AT THE PROBE DEPTH")
show("flux change, migration length", 100 * (J_migration / J_probe - 1), "%", 3)
show("flux change, bending of S", 100 * (J_bent / J_probe - 1), "%", 3)
show("flux change, both together", 100 * (J_both / J_probe - 1), "%", 3)
show("flux change, vacancy share",
     100 * vacancy_share * (J_vacancy / J_probe - 1), "%", 3)
show("hole activity change, degeneracy", 100 * degeneracy, "%", 3)
show("screening length", debye, "nm", 3)
show("pair-to-dopant ratio r", pair_ratio, "", 3)
show("dopant share in two-dopant clusters", 100 * cluster_share, "%", 3)
show("interstitial settling time", settling, "s", 3)
show("interstitials lost to surface", supply_dose, "cm^-2", 3)
print("finished without a failed check")
```

Running it gives:

```
INPUTS (rough, regime of boron in silicon)
temperature: 1273 K
intrinsic carrier density: 1e+19 cm^-3
dopant diffusivity at S=1, p=ni: 1e-14 cm^2/s
surface dopant concentration: 1e+19 cm^-3
dopant decay length: 50 nm
source depth: 100 nm
S at source (S=1 at surface): 100
probe depth: 10 nm
duration: 1 s
pair migration length: 3 nm
pair diffusivity: 1e-06 cm^2/s
free interstitial diffusivity: 1e-06 cm^2/s
interstitial transport product P: 5e+06 cm^-1 s^-1
vacancy-mediated share: 0.02
binding of second dopant to a pair: 2 eV
lattice site density: 5e+22 cm^-3
hole density-of-states mass: 1.1 electron masses
relative permittivity: 12
AT THE PROBE DEPTH
dopant concentration: 8.187e+18 cm^-3
p/ni: 1.49
S: 10.9
field factor h: 1.379
d ln C/dx: -0.02 nm^-1
dopant and hole force d ln(C p)/dx: -0.02758 nm^-1
interstitial force d ln S/dx: 0.09083 nm^-1
flux from dopant and hole terms: 3.667e+11 cm^-2 s^-1
flux from interstitial term: -1.208e+12 cm^-2 s^-1
net flux (negative: to surface): -8.41e+11 cm^-2 s^-1
depth where flow turns: 40 nm
dose gained above probe, frozen: 8.41e+11 cm^-2
dose gained above probe, evolving: 8.168e+11 cm^-2
initial dose above probe: 9.063e+12 cm^-2
KINETIC MODEL, INTRINSIC, 20 nm (flux / surface conc.)
formula: -0.3848 nm/s
kinetic, migration length 1 nm: -0.3853 nm/s
kinetic, migration length 15 nm: -0.2345 nm/s
kinetic, uniform S control: 0.279 nm/s
final first-cell/last-cell dopant ratio: 88.88
NEGLECTED EFFECTS AT THE PROBE DEPTH
flux change, migration length: -3.73 %
flux change, bending of S: -1.23 %
flux change, both together: -5.14 %
flux change, vacancy share: -2.03 %
hole activity change, degeneracy: 2.08 %
screening length: 1.83 nm
pair-to-dopant ratio r: 1.62e-07
dopant share in two-dopant clusters: 0.44 %
interstitial settling time: 0.0001 s
interstitials lost to surface: 4.95e+13 cm^-2
finished without a failed check
```
